# Stretched-Exponential Threshold Drift from a Decaying Trapping Coefficient: Two Derivations: a numerical check

```python
"""Threshold drift of a thin-film transistor under constant gate bias.

Result under test: if trapped sheet density N obeys
    dN/dt = k(t) * n_free,   k(t) = k0 * (omega*t)**(beta-1),  0 < beta <= 1,
and n_free = C*(VG - VT0)/q - N, then the threshold shift is
    dVT = (VG - VT0) * (1 - exp(-(t/tau)**beta)),
    tau = (1/omega) * (beta*omega/k0)**(1/beta).
C: insulator capacitance per area; VG: gate voltage; VT0: initial threshold;
k0: rate coefficient at t = 1/omega; u = (t/tau)**beta: reduced clock.
Also tested: a trapping model that produces k(t), and departures from the law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfcx, gamma

q, hbar, m_e = const.e, const.hbar, const.m_e
kB_eV = const.k / const.e


def coefficient(t, k0, omega, beta):
    return k0 * (omega * t) ** (beta - 1)


def tau_formula(k0, omega, beta):
    return (beta * omega / k0) ** (1 / beta) / omega


def integrate_fraction(law, k0, omega, beta, times):
    """Trapped fraction f from df/dt = k(t)*law(f), integrated in ln t."""
    log_times = np.log(np.asarray(times, dtype=float))

    def slope(y, f):
        t = np.exp(y)
        return t * coefficient(t, k0, omega, beta) * law(f)

    sol = solve_ivp(slope, (np.log(1e-40), log_times[-1]), [0.0],
                    method="DOP853", t_eval=log_times, rtol=1e-10,
                    atol=1e-14, max_step=0.5)
    assert sol.success
    return sol.y[0]


def clock_numeric(t, k0, omega, beta):
    """Time integral of k from 0 to t by quadrature in ln t."""
    top = np.log(t)
    return quad(lambda y: np.exp(y) * coefficient(np.exp(y), k0, omega, beta),
                top - 80, top, limit=300, epsabs=0, epsrel=1e-10)[0]


# --- the rate equation against the stretched exponential
worst = 0.0
for b in (0.3, 0.5, 0.8, 1.0):
    t_test = np.array([0.1, 1.0, 10.0, 1000.0])
    numeric = integrate_fraction(lambda f: 1 - f, 0.2, 3.0, b, t_test)
    closed = 1 - np.exp(-(t_test / tau_formula(0.2, 3.0, b)) ** b)
    worst = max(worst, np.max(np.abs(numeric - closed)))
assert worst < 1e-7

# --- device parameters (round values)
thickness, eps_r = 300e-9, 7.0
VG, VT0 = 20.0, 2.0
T, T0, omega, E_A = 300.0, 600.0, 1e10, 0.95
eps = eps_r * const.epsilon_0
C = eps / thickness
overdrive = VG - VT0


def parameters(temp):
    b = temp / T0
    return b * omega * np.exp(-E_A / (kB_eV * T0)), omega, b


k0, _, beta = parameters(T)
tau = tau_formula(k0, omega, beta)

# --- electrostatics: finite-difference Poisson equation in the insulator
cells = 300
h = thickness / cells
laplacian = (np.diag(-2 * np.ones(cells - 1)) + np.diag(np.ones(cells - 2), 1)
             + np.diag(np.ones(cells - 2), -1)) / h**2
N_sheet = 5e15
for node in (3, 150):
    source = np.zeros(cells - 1)
    source[node - 1] = q * N_sheet / (eps * h)
    source[-1] -= overdrive / h**2
    potential = np.linalg.solve(laplacian, source)
    free_charge = eps * potential[0] / h
    sheet_shift = q * N_sheet * (1 - node / cells) / C
    assert abs(free_charge / (C * (overdrive - sheet_shift)) - 1) < 1e-8

# --- drift of the example, integrated and closed
times = np.array([1.0, 1e2, 1e4, 1e6, 1e7])
fraction = integrate_fraction(lambda f: 1 - f, k0, omega, beta, times)
shift = overdrive * (1 - np.exp(-(times / tau) ** beta))
assert np.allclose(overdrive * fraction, shift, rtol=1e-6)
log_clock = np.log(-np.log1p(-fraction))
slope_plot = (log_clock[3] - log_clock[1]) / np.log(times[3] / times[1])
assert abs(slope_plot - beta) < 1e-6

# --- activation of tau, from quadrature of k(t) at two temperatures
T_warm = 330.0
tau_num = []
for temp in (T, T_warm):
    pars = parameters(temp)
    tau_num.append(np.exp(brentq(
        lambda y: np.log(clock_numeric(np.exp(y), *pars)), 0, 30)))
slope_E = np.log(tau_num[0] / tau_num[1]) / (
    1 / (kB_eV * T) - 1 / (kB_eV * T_warm))
assert abs(slope_E - E_A) < 1e-5 and abs(tau_num[0] / tau - 1) < 1e-6
tau_warm = tau_formula(*parameters(T_warm))


# --- helper species: mobile state plus exponential traps (nu = c = 1)
def mobile_spectrum(alpha, sink):
    depth = (np.arange(400) + 0.5) * 0.1          # in units of kB*T
    capture = alpha * 0.1 * np.exp(-alpha * depth)
    release = np.exp(-depth)
    matrix = np.diag(np.concatenate(([capture.sum() + sink], release)))
    matrix[0, 1:] = matrix[1:, 0] = -np.sqrt(capture * release)
    rates, vectors = np.linalg.eigh(matrix)
    return rates, vectors[0] ** 2


def mobile_integral(rates, weights, t):
    x = rates * t
    small = np.abs(x) < 1e-8
    safe = np.where(small, 1.0, x)
    return t * np.sum(weights * np.where(small, 1.0, -np.expm1(-safe) / safe))


t_long = 1e6
for alpha in (0.5, 0.6):
    rates, weights = mobile_spectrum(alpha, 0.0)
    mobile = np.sum(weights * np.exp(-rates * t_long))
    amplitude = np.sin(np.pi * alpha) / (np.pi * alpha * gamma(alpha))
    predicted = amplitude * t_long ** (alpha - 1)
    assert abs(mobile / predicted - 1) < 0.01     # finite-time correction
    if alpha == 0.5:
        mobile_half, predicted_half = mobile, predicted
        kappa = 1 / 700
        u_long = (t_long / tau_formula(kappa * amplitude, 1.0, alpha)) ** alpha
        survive_helper = np.exp(-kappa * mobile_integral(rates, weights, t_long))
        r_s, w_s = mobile_spectrum(alpha, kappa)
        survive_self = 1 - kappa * mobile_integral(r_s, w_s, t_long)
        t_short = 1e4
        u_short = u_long * (t_short / t_long) ** alpha
        self_short = 1 - kappa * mobile_integral(r_s, w_s, t_short)
stretched = np.exp(-u_long)
mittag = erfcx(gamma(1.5) * u_long)               # Mittag-Leffler, order 1/2
assert abs(survive_helper - stretched) < 5e-3
assert abs(survive_self - mittag) < 5e-3
assert abs(survive_self - stretched) > 0.05
assert abs(self_short - np.exp(-u_short)) < 0.01

# --- departures from the law, at t_use
t_use = 1e4
u_use = (t_use / tau) ** beta
shift_use = overdrive * (1 - np.exp(-u_use))
shift_warm = overdrive * (1 - np.exp(-(t_use / tau_warm) ** (T_warm / T0)))
age = 1e4
u_aged = ((t_use + age) ** beta - age ** beta) / tau ** beta
u_aged_num = quad(lambda t: coefficient(t + age, k0, omega, beta), 0, t_use)[0]
assert abs(u_aged / u_aged_num - 1) < 1e-7
shift_aged = overdrive * (1 - np.exp(-u_aged))

order, back = 1.5, 0.05
pair = np.array([t_use, tau])
u_pair = (pair / tau) ** beta
shift_order = overdrive * (1 - (1 + (order - 1) * u_pair) ** (-1 / (order - 1)))
num_order = integrate_fraction(lambda f: (1 - f) ** order, k0, omega, beta, pair)
assert np.allclose(shift_order, overdrive * num_order, rtol=1e-6)
shift_back = overdrive * (1 - np.exp(-(1 + back) * u_pair)) / (1 + back)
num_back = integrate_fraction(lambda f: 1 - f - back * f, k0, omega, beta, pair)
assert np.allclose(shift_back, overdrive * num_back, rtol=1e-6)
shift_tau = overdrive * (1 - np.exp(-1))

VD = 1.0                                          # gradual-channel average
mean_overdrive = (quad(lambda v: (overdrive - v) ** 2, 0, VD)[0]
                  / quad(lambda v: overdrive - v, 0, VD)[0])

# --- tunnelling from the channel into and through the insulator
barrier, mass, attempt, trap_density = 2.0, 0.4 * m_e, 1e13, 1e23
breakdown = 5e8
field = VG / thickness


def wkb_exponent(depth_nm):
    def decay(x_nm):
        height = max(barrier - field * x_nm * 1e-9, 0.0)
        return 2e-9 * np.sqrt(2 * mass * q * height) / hbar
    return quad(decay, 0, depth_nm, limit=200)[0]


through = wkb_exponent(barrier / field * 1e9)
through_closed = 4 * np.sqrt(2 * mass * q) * barrier**1.5 / (3 * hbar * field)
assert abs(through / through_closed - 1) < 1e-6
reach = brentq(lambda x: wkb_exponent(x) - np.log(attempt * t_use), 0.5, 15)
reach_m = reach * 1e-9
shift_shell = q * trap_density * reach_m * (1 - reach_m / (2 * thickness)) / C
density_equal = trap_density * shift_use / shift_shell

print(f"insulator thickness {thickness*1e9:.0f} nm, rel. permittivity {eps_r:.0f}")
print(f"capacitance C = {C*1e5:.2f} nF/cm2")
print(f"VG = {VG:.0f} V, VT0 = {VT0:.0f} V, overdrive = {overdrive:.0f} V")
print(f"T = {T:.0f} K, T0 = {T0:.0f} K, kB*T0 = {kB_eV*T0:.4f} eV")
print(f"beta = {beta:.2f}, omega = {omega:.1e} 1/s, E_A = {E_A:.2f} eV")
print(f"k0 = {k0:.3f} 1/s")
print(f"tau = {tau:.4e} s = {tau/86400:.2f} days")
print(f"initial carrier density = {C*overdrive/q*1e-4:.3e} 1/cm2")
for t, s, f in zip(times, shift, fraction):
    print(f"t = {t:.0e} s: shift closed {s:.4f} V, integrated {overdrive*f:.4f} V")
print(f"at t = {t_use:.0e} s: u = {u_use:.5f}, k = "
      f"{coefficient(t_use, k0, omega, beta):.3e} 1/s")
print(f"  trapped density = {C*shift_use/q*1e-4:.3e} 1/cm2")
print(f"  early power law gives {overdrive*u_use:.4f} V")
print(f"shift at t = tau: {shift_tau:.3f} V")
print(f"slope of double-log plot from integration = {slope_plot:.5f}")
print(f"largest error of trapped fraction, four beta values = {worst:.1e}")
print(f"activation energy from quadrature = {slope_E:.5f} eV")
print("Trapping model, alpha = 0.5, nu = c, nu*t = 1e6:")
print(f"  mobile fraction: levels {mobile_half:.4e}, formula {predicted_half:.4e}")
print(f"  kappa/nu = {kappa:.5f}, u = {u_long:.4f}")
print(f"  helper clock: survival {survive_helper:.4f}, exp(-u) {stretched:.4f}")
print(f"  dispersive carriers: survival {survive_self:.4f}, "
      f"Mittag-Leffler {mittag:.4f}")
print(f"  at nu*t = 1e4: u = {u_short:.4f}, dispersive carriers "
      f"{self_short:.4f}, exp(-u) {np.exp(-u_short):.4f}")
print(f"Departures at t = {t_use:.0e} s (law gives {shift_use:.4f} V):")
print(f"  at {T_warm:.0f} K: beta = {T_warm/T0:.2f}, tau = {tau_warm:.3e} s, "
      f"shift {shift_warm:.3f} V")
print(f"  clock aged by {age:.0e} s before bias: shift {shift_aged:.4f} V")
print(f"  order {order}: {shift_order[0]:.4f} V; at tau {shift_order[1]:.3f} V")
print(f"  release ratio {back}: {shift_back[0]:.4f} V; "
      f"at tau {shift_back[1]:.3f} V; final {overdrive/(1+back):.3f} V")
print(f"  drain bias {VD:.0f} V: mean overdrive {mean_overdrive:.3f} V")
print(f"Gate field = {field*1e-8:.3f} MV/cm; assumed breakdown "
      f"{breakdown*1e-8:.0f} MV/cm; ratio {field/breakdown:.3f}")
print(f"Assumed barrier {barrier:.0f} eV, mass {mass/m_e:.1f} m_e, "
      f"attempt rate {attempt:.0e} 1/s")
print(f"  log10 of tunnelling factor through barrier = {-through/np.log(10):.1f}")
print(f"  tunnelling reach into insulator at {t_use:.0e} s = {reach:.2f} nm")
print(f"  shift lost if charge sits at that depth = {100*reach_m/thickness:.2f} %")
print(f"  filled insulator traps, {trap_density*1e-6:.0e} 1/cm3: "
      f"shift {shift_shell:.3f} V")
print(f"  trap density that would equal the law's shift = "
      f"{density_equal*1e-6:.2e} 1/cm3")
print("all tests passed")
```

It prints:

```
insulator thickness 300 nm, rel. permittivity 7
capacitance C = 20.66 nF/cm2
VG = 20 V, VT0 = 2 V, overdrive = 18 V
T = 300 K, T0 = 600 K, kB*T0 = 0.0517 eV
beta = 0.50, omega = 1.0e+10 1/s, E_A = 0.95 eV
k0 = 52.399 1/s
tau = 9.1054e+05 s = 10.54 days
initial carrier density = 2.321e+12 1/cm2
t = 1e+00 s: shift closed 0.0189 V, integrated 0.0189 V
t = 1e+02 s: shift closed 0.1877 V, integrated 0.1877 V
t = 1e+04 s: shift closed 1.7909 V, integrated 1.7909 V
t = 1e+06 s: shift closed 11.6884 V, integrated 11.6884 V
t = 1e+07 s: shift closed 17.3453 V, integrated 17.3453 V
at t = 1e+04 s: u = 0.10480, k = 5.240e-06 1/s
  trapped density = 2.309e+11 1/cm2
  early power law gives 1.8864 V
shift at t = tau: 11.378 V
slope of double-log plot from integration = 0.50000
largest error of trapped fraction, four beta values = 4.1e-11
activation energy from quadrature = 0.95000 eV
Trapping model, alpha = 0.5, nu = c, nu*t = 1e6:
  mobile fraction: levels 3.5918e-04, formula 3.5917e-04
  kappa/nu = 0.00143, u = 1.0262
  helper clock: survival 0.3584, exp(-u) 0.3584
  dispersive carriers: survival 0.4536, Mittag-Leffler 0.4536
  at nu*t = 1e4: u = 0.1026, dispersive carriers 0.9051, exp(-u) 0.9025
Departures at t = 1e+04 s (law gives 1.7909 V):
  at 330 K: beta = 0.55, tau = 3.224e+04 s, shift 7.354 V
  clock aged by 1e+04 s before bias: shift 0.7646 V
  order 1.5: 1.7478 V; at tau 10.000 V
  release ratio 0.05: 1.7863 V; at tau 11.144 V; final 17.143 V
  drain bias 1 V: mean overdrive 17.505 V
Gate field = 0.667 MV/cm; assumed breakdown 5 MV/cm; ratio 0.133
Assumed barrier 2 eV, mass 0.4 m_e, attempt rate 1e+13 1/s
  log10 of tunnelling factor through barrier = -79.6
  tunnelling reach into insulator at 1e+04 s = 4.44 nm
  shift lost if charge sits at that depth = 1.48 %
  filled insulator traps, 1e+17 1/cm3: shift 0.342 V
  trap density that would equal the law's shift = 5.24e+17 1/cm3
all tests passed
```
